# Straight rays on the Richardson–Jeffes gas scale and the assumption $\Delta C_p=0$

## Statement

**Conventions.** The chart plots the oxygen potential $Y=RT\ln p_{\mathrm{O_2}}$, per mole of O₂, against the absolute temperature $T$. Each pressure stands for its ratio to the standard pressure of 1 bar, and the gases are ideal. The gas couple is

$$2\,\mathrm{CO}+\mathrm{O_2}=2\,\mathrm{CO_2},\qquad r=\frac{p_{\mathrm{CO}}}{p_{\mathrm{CO_2}}}.$$

Its standard enthalpy, entropy and heat-capacity changes, products minus reactants and per mole of O₂, are $\Delta H(T)$, $\Delta S(T)$ and $\Delta C_p(T)$. Their values at a reference temperature $T_0$ are $h_0$, $s_0$ and $c$.

**The nomographic scales.** Lines of fixed oxygen pressure are the rays $Y=RT\ln p_{\mathrm{O_2}}$ from the origin. If $\Delta C_p=0$, lines of fixed $r$ are also rays,

$$Y=h_0-T\,[\,s_0+2R\ln r\,],$$

and they leave the point C, which lies at $T=0$, $Y=h_0$. A tenfold increase of $r$ lowers the slope by $2R\ln 10$.

**The first correction.** If $\Delta C_p$ has the constant value $c$, the lines of fixed $r$ become the curves

$$Y=h_0-T\,[\,s_0+2R\ln r\,]-c\,g(T),\qquad g(T)=T\ln\frac{T}{T_0}-T+T_0 .$$

For a given oxygen potential at temperature $T$, the equilibrium ratio $r$ and the ratio $r_{\rm ch}$ read from the straight-ray chart are related by

$$\ln\frac{r}{r_{\rm ch}}=-\frac{c\,g(T)}{2RT}.$$

**Size in a model anneal.** A film of a model gate metal M touches its oxide MO in a CO/CO₂ atmosphere at 1200 K. With the assumed parameters listed further below, the chart gives $r_{\rm ch}=$ 1.57 and the corrected ratio is $r=$ 1.76. The correction raises the required ratio by 12.2 percent.

## Where the assumption enters

**The oxygen rays do not need it.** The chemical potential of ideal O₂ exceeds its standard value by $RT\ln p_{\mathrm{O_2}}$. At fixed pressure this is proportional to $T$, so the line is straight and passes through the origin. No reaction enthalpy or heat capacity has been used.

**The ratio rays do.** Equilibrium of the gas couple requires

$$\frac{p_{\mathrm{CO_2}}^2}{p_{\mathrm{CO}}^2\,p_{\mathrm{O_2}}}=\exp\!\left(-\frac{\Delta G^\circ}{RT}\right).$$

Taking logarithms and solving for the oxygen potential gives

$$Y=\Delta G^\circ(T)-2RT\ln r=\Delta H(T)-T\,\Delta S(T)-2RT\ln r. \tag{1}$$

At fixed $r$ the last term is linear in $T$. The line is therefore straight exactly when $\Delta G^\circ$ is linear in $T$. Because $d^2\Delta G^\circ/dT^2=-\Delta C_p/T$, this means $\Delta C_p=0$ over the temperature range of the chart. The enthalpy and entropy changes then keep the values $h_0$ and $s_0$, and equation (1) becomes the ray from C.

**The reading of the scale.** Let the ratio scale stand on a vertical edge at temperature $T_e$. A ray from C through the point $(T,Y)$ meets this edge at

$$Y_e=h_0+(Y-h_0)\frac{T_e}{T}.$$

The mark at that height carries the ratio for which $Y_e=h_0-T_e[s_0+2R\ln r_{\rm ch}]$. Eliminating $Y_e$ gives

$$\ln r_{\rm ch}=\frac{h_0-Ts_0-Y}{2RT}. \tag{2}$$

The edge temperature has cancelled, so the position of the scale does not affect the reading.

The same steps hold for $2\,\mathrm{H_2}+\mathrm{O_2}=2\,\mathrm{H_2O}$ with water as a gas. The ratio is then $p_{\mathrm{H_2}}/p_{\mathrm{H_2O}}$, and the pole H lies at the enthalpy change of that reaction.

## Proof of the correction

For a general heat-capacity change,

$$\Delta H(T)=h_0+\int_{T_0}^{T}\Delta C_p(x)\,dx,\qquad
\Delta S(T)=s_0+\int_{T_0}^{T}\frac{\Delta C_p(x)}{x}\,dx .$$

Combining the two gives

$$\Delta G^\circ(T)=h_0-Ts_0-\int_{T_0}^{T}\Delta C_p(x)\,\frac{T-x}{x}\,dx. \tag{3}$$

With $\Delta C_p=c$ the integral equals $c\,g(T)$. Insertion in equation (1) gives the curves of the statement. Solving them for $\ln r$ and subtracting equation (2) at the same $Y$ gives the relation between $r$ and $r_{\rm ch}$.

**Why this is the first correction.** Near the reference temperature,

$$g(T)\simeq\frac{(T-T_0)^2}{2T_0},$$

so the constant term of $\Delta C_p$ enters at second order in $T-T_0$. A further term $b\,(T-T_0)$ in $\Delta C_p$ changes $\Delta G^\circ$ by an amount that begins with $-b\,(T-T_0)^3/(6T_0)$, which is of third order.

**Sign.** The function $g$ and its first derivative $\ln(T/T_0)$ vanish at $T_0$, and its second derivative $1/T$ is positive. Hence $g>0$ at every other positive temperature. A negative $c$ makes the chart ratio too small, and a positive $c$ makes it too large.

**A bound for variable heat capacity.** For $T>T_0$ the weight $(T-x)/x$ in equation (3) is not negative. If $|\Delta C_p|\le C$ between $T_0$ and $T$, then

$$\left|\ln\frac{r}{r_{\rm ch}}\right|\le\frac{C\,g(T)}{2RT}.$$

The bound does not require $\Delta C_p$ to be constant or to keep one sign.

## Size at the anneal temperature

The reference temperature is 300 K. The model uses these assumed parameters, each per mole of O₂:

- enthalpy change of the gas couple, $h_0=$ −565 kJ/mol (assumed);
- entropy change of the gas couple, $s_0=$ −170 J/(mol K) (assumed);
- heat-capacity change of the gas couple, $c=$ −3 J/(mol K) (assumed);
- oxygen potential of the M/MO couple at 1200 K, $Y=$ −370 kJ/mol (assumed).

M and MO are pure phases at unit activity, and the assumed $Y$ is their equilibrium value at the anneal temperature. The ray from the origin then gives $p_{\mathrm{O_2}}=$ 7.85 × 10⁻¹⁷ bar, which the correction leaves unchanged.

**Chart reading.** Equation (2) gives $\ln r_{\rm ch}=$ 0.451, hence $r_{\rm ch}=$ 1.57.

**Correction.** The temperature function is $g=$ 764 K. It lifts the curve of fixed ratio by $-c\,g=$ 2.29 kJ/mol. The logarithm of the ratio rises by 0.115, which is 0.0499 of a decade on the scale. The corrected ratio is $r=$ 1.76.

In a mixture of CO and CO₂, the CO share of the two gases must therefore be 63.8 percent instead of 61.1 percent.

**Consequence for the film.** Suppose the gas is mixed at the chart ratio. Its oxygen potential then lies above that of M/MO by 2.29 kJ/mol, and its equilibrium oxygen pressure is higher by the factor 1.26. The driving force of $2\,\mathrm{M}+\mathrm{O_2}=2\,\mathrm{MO}$ is positive, so this gas favours oxidation of the metal. The chart had placed it at equilibrium.

**The quadratic form.** Replacing $g$ by $(T-T_0)^2/(2T_0)$ would give a logarithmic correction of 0.203 instead of 0.115. It overestimates the magnitude because $g''=1/T$ is smaller than $1/T_0$ above the reference temperature.

## What remains of the ray construction

**The decades keep their spacing.** At fixed $T$, two curves whose ratios differ by a factor of ten are separated by $2RT\ln10$, with or without the correction. At the anneal temperature this is 45.9 kJ/mol. The correction factor $r/r_{\rm ch}$ depends on temperature but not on the ratio that is read.

**The tangents still share a pole.** Differentiating equation (1) at fixed $r$ gives the slope

$$\frac{dY}{dT}=-\Delta S(T)-2R\ln r .$$

The tangent at $T$ therefore reaches the axis $T=0$ at

$$Y-T\frac{dY}{dT}=\Delta H(T)=h_0+c\,(T-T_0),$$

where the last form holds for constant $c$. This intercept does not contain $r$. At each temperature the tangents of all the ratio curves meet in one point, and this point moves along the axis with $\Delta H(T)$.

**The curves also share an end point.** Extended to $T=0$ with constant $c$, they meet at $h_0-cT_0$, since $T\ln T$ vanishes there. For $c\ne0$ this point differs from C.

The table gives the moving pole and the correction for the same assumed gas couple.

| $T$ (K) | tangent pole $\Delta H(T)$ (kJ/mol) | lift $-c\,g(T)$ (kJ/mol) | $r/r_{\rm ch}$ |
|---:|---:|---:|---:|
| 600 | -565.9 | 0.348 | 1.04 |
| 900 | -566.8 | 1.17 | 1.08 |
| 1200 | -567.7 | 2.29 | 1.12 |

## Moving the pole

The reference temperature is free. A straight-ray chart can be built from $\Delta H(T_1)$ and $\Delta S(T_1)$ at another temperature $T_1$. The same proof then applies with $T_1$ in place of $T_0$, and the remaining correction is

$$\ln\frac{r}{r_{\rm ch}}=-\frac{c}{2RT}\left[T\ln\frac{T}{T_1}-T+T_1\right].$$

It vanishes at $T=T_1$, where the straight rays touch the curves.

For $T_1=$ 1000 K, the model's pole moves to -567.1 kJ/mol and its entropy change becomes −173.6 J/(mol K). The chart reading at 1200 K becomes 1.76, and the remaining logarithmic correction is 0.00282. The pole and the slopes must be changed together, because equation (1) contains $\Delta H$ and $\Delta S$ at the same temperature.

## If the metal line is straightened as well

So far $Y$ has been the equilibrium value for M/MO at the temperature of use. Suppose instead that it is read from a straight line built at $T_0$. Let the constant heat-capacity change of $2\,\mathrm{M}+\mathrm{O_2}=2\,\mathrm{MO}$ be $c_{\rm M}$, with no phase transition between $T_0$ and $T$. The equilibrium oxygen potential then differs from the straight line by $-c_{\rm M}g(T)$, and

$$\ln\frac{r}{r_{\rm ch}}=-\frac{(c-c_{\rm M})\,g(T)}{2RT}.$$

The difference $(c-c_{\rm M})/2$ is the heat-capacity change of the exchange reaction $\mathrm{MO}+\mathrm{CO}=\mathrm{M}+\mathrm{CO_2}$. If it is zero, the two curvatures cancel and the straight-line chart gives the equilibrium ratio, although neither line needs to be straight.